# Why an efficient thermionic cooler needs a finite barrier: a numerical check

```python
# Result under test: with Boltzmann statistics, a ballistic thermionic cooler
# with a phonon heat leak has its best small-bias efficiency at
# b*exp(b) = 4/kappa, where ZT = b*(b+2)/2.
# b = barrier/(k T); kappa = e K/(k A T^2); K = phonon conductance per area;
# A = Richardson constant; ZT = S^2 G T/(K_electron + K).
# Energies are in eV and fluxes per area in SI units unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

e, h, hbar, m0 = const.e, const.h, const.hbar, const.m_e
kev = const.k / e
T = 300.0
kT = kev * T
m_long, m_trans = 0.92, 0.19
film_length = 10e-9
interface_conductance = 20e6
film_conductivity = 10.0
mobility = 0.015
metal_velocity = 1.8e6
permittivity = 11.7 * const.epsilon_0
silicide_barrier = 0.3

# (number of valleys, mass along current, two masses across current)
valleys = [(2, m_long, m_trans, m_trans), (4, m_trans, m_trans, m_long)]
mass_sum = sum(n * np.sqrt(my * mz) for n, mx, my, mz in valleys)
A = 4 * np.pi * e * m0 * const.k**2 / h**3 * mass_sum
J0 = A * T**2
K = 1 / (2 / interface_conductance + film_length / film_conductivity)
kappa = K / (kev * J0)

# Emission and mean energy by direct momentum quadrature at zero barrier;
# energy_flux counts energy in units of kT, not eV.
number_flux = energy_flux = 0.0
for n, mx, my, mz in valleys:
    px, py, pz = [np.sqrt(2 * m * m0 * const.k * T) for m in (mx, my, mz)]
    fx = quad(lambda u: px * u / (mx * m0) * np.exp(-u*u) * px, 0, 12)[0]
    ex = quad(lambda u: px * u**3 / (mx * m0) * np.exp(-u*u) * px, 0, 12)[0]
    g0 = quad(lambda u: np.exp(-u*u), -12, 12)[0]
    g2 = quad(lambda u: u*u * np.exp(-u*u), -12, 12)[0]
    number_flux += n * 2 / h**3 * fx * py * pz * g0**2
    energy_flux += n * 2 / h**3 * py * pz * (ex * g0**2 + 2 * fx * g0 * g2)
assert abs(e * number_flux / J0 - 1) < 1e-7
assert abs(energy_flux / number_flux - 2) < 1e-7


def fluxes(phi, V, dT, leak, electron_leak=True):
    """Current density and heat flux taken from the cold electrode."""
    Th = T + dT
    Jc = A * T**2 * np.exp(-phi / kT)
    Jh = A * Th**2 * np.exp(-(phi + V) / (kev * Th))
    q = Jc * (phi + 2*kT) - Jh * (phi + 2*kev*Th) - leak * dT
    if not electron_leak:
        q += 2 * kev * Jc * dT
    return Jc - Jh, q


# Linear coefficients from finite changes of the nonlinear fluxes.
for b in (0.5, 2.0, 5.0):
    phi, dV, dT = b * kT, 1e-6, 1e-3
    J = J0 * np.exp(-b)
    G_num = (fluxes(phi, dV, 0, 0)[0] - fluxes(phi, -dV, 0, 0)[0]) / (2*dV)
    V_open = brentq(lambda V: fluxes(phi, V, dT, 0)[0], 0, 1e-3, xtol=1e-16)
    Ke_num = -fluxes(phi, V_open, dT, 0)[1] / dT
    peltier = fluxes(phi, dV, 0, 0)[1] / fluxes(phi, dV, 0, 0)[0]
    assert abs(G_num / (J / kT) - 1) < 1e-5
    assert abs(V_open / dT / (kev * (b + 2)) - 1) < 1e-4
    assert abs(Ke_num / (2 * kev * J) - 1) < 1e-4
    assert abs(peltier / (phi + 2*kT) - 1) < 1e-6


def best_efficiency(b, leak, dT=0.1, electron_leak=True):
    """Maximum cooling/power divided by T/dT, and the bias that gives it."""
    phi = b * kT
    V0 = brentq(lambda V: fluxes(phi, V, dT, leak, electron_leak)[1],
                0, 0.1, xtol=1e-15)

    def negative_efficiency(ratio):
        current, q = fluxes(phi, ratio * V0, dT, leak, electron_leak)
        return -q / (current * ratio * V0) * dT / T
    found = minimize_scalar(negative_efficiency, bounds=(1, 3),
                            method="bounded", options={"xatol": 1e-8})
    return -found.fun, found.x * V0


def carnot_fraction(ZT):
    root = np.sqrt(1 + ZT)
    return (root - 1) / (root + 1)


def optimum(kap):
    return lambertw(4 / kap).real


def ZT_boltzmann(b, kap):
    return (b + 2)**2 / (2 + kap * np.exp(b))


# Direct maximization over bias and barrier; dT = 0.1 K leaves small shifts.
for kap in (0.05, kappa, 3.0):
    leak = kap * kev * J0
    found = minimize_scalar(lambda b: -best_efficiency(b, leak)[0],
                            bounds=(0.01, 6), method="bounded",
                            options={"xatol": 1e-5})
    b = optimum(kap)
    assert abs(found.x - b) < 0.02
    assert abs(-found.fun / carnot_fraction(b*(b+2)/2) - 1) < 0.01
    if kap == kappa:
        b_direct = found.x

# Remove one ingredient at a time.
test_barriers = np.array([0, 0.5, 1, 2, 4])
no_phonons = [best_efficiency(b, 0)[0] for b in test_barriers]
no_electron_leak = [best_efficiency(b, K, electron_leak=False)[0]
                    for b in test_barriers]
saturated = [fluxes(b*kT, 1.0, 1.0, K)[1] for b in test_barriers]
assert np.all(np.diff(no_phonons) > 0)
assert np.all(np.diff(no_electron_leak) < 0)
assert np.all(np.diff(saturated) < 0)

# Fermi-Dirac transport integrals; x is energy from the Fermi level over kT.
dx = 0.001
x = np.arange(-20, 35, dx) + 0.37 * dx
thermal_weight = 1 / (4 * np.cosh(x / 2)**2)


def moments(modes):
    return [np.sum(modes * x**n * thermal_weight) * dx for n in range(3)]


def ZT_from_moments(L, kap):
    power = L[1]**2 / L[0]
    return power / (L[2] - power + kap)


def classical_moments(b):
    return moments(np.maximum(x - b, 0))


assert abs(ZT_from_moments(classical_moments(8), kappa)
           / ZT_boltzmann(8, kappa) - 1) < 1e-3


def transmission(energy, mass):
    """Abrupt film; energy in eV from barrier top, along the current."""
    k = np.sqrt(2 * mass * m0 * e * energy + 0j) / hbar
    r = hbar * k / (mass * m0 * metal_velocity)
    kl = k * film_length
    return 1 / np.abs(np.cos(kl) - 0.5j * (r + 1/r) * np.sin(kl))**2


# Check transmission by matching wave and flux at both interfaces.
for energy in (-0.01, 0.03):
    k = np.sqrt(2 * m_trans * m0 * e * energy + 0j) / hbar
    r = hbar * k / (m_trans * m0 * metal_velocity)
    p = np.exp(1j * k * film_length)
    matrix = np.array([[1, -1, -1, 0], [-1, -r, r, 0],
                       [0, p, 1/p, -1], [0, r*p, -r/p, -1]])
    wave = np.linalg.solve(matrix, np.array([-1, -1, 0, 0], dtype=complex))
    assert abs(abs(wave[3])**2 / transmission(energy, m_trans) - 1) < 1e-8


def quantum_moments(b, only_tunnelling=False):
    mean_T = sum(n * np.sqrt(my*mz) * transmission((x-b)*kT, mx)
                 for n, mx, my, mz in valleys) / mass_sum
    if only_tunnelling:
        mean_T = np.where(x < b, mean_T, 0)
    return moments(np.cumsum(mean_T) * dx)


b_opt = optimum(kappa)
phi_opt = b_opt * kT
ZT_opt = ZT_boltzmann(b_opt, kappa)
J_emit = J0 * np.exp(-b_opt)
K_e = 2 * kev * J_emit

# Optima read from this grid are good to half a step: 0.025 in b, or 0.65 meV.
barrier_grid = np.arange(-4, 5.001, 0.05)
fd_set = [classical_moments(b) for b in barrier_grid]
quantum_set = [quantum_moments(b) for b in barrier_grid]


def grid_optimum(moment_set, kap):
    values = [ZT_from_moments(L, kap) for L in moment_set]
    i = int(np.argmax(values))
    return barrier_grid[i], values[i]


b_fd, ZT_fd = grid_optimum(fd_set, kappa)
b_quantum, ZT_quantum = grid_optimum(quantum_set, kappa)
b_strong, _ = grid_optimum(fd_set, 1e6)
L_plus, L_minus = classical_moments(0.02), classical_moments(-0.02)
kappa_zero = brentq(lambda q: ZT_from_moments(L_plus, q)
                    - ZT_from_moments(L_minus, q), 0.1, 100)
G_classical = classical_moments(b_opt)[0]
G_ratio = quantum_moments(b_opt)[0] / G_classical
tunnel_ratio = quantum_moments(b_opt, True)[0] / G_classical

# Scattering: emission and diffusion conductances in series.
dos_mass = (m_long * m_trans**2)**(1/3) * m0
Nc = 12 * (2*np.pi*dos_mass*const.k*T / h**2)**1.5
emission_velocity = J0 / (e * Nc)
scatter_factor = 1 / (1 + emission_velocity * film_length / (mobility * kT))
b_scatter, ZT_scatter = grid_optimum(fd_set, kappa / scatter_factor)
b_all, ZT_all = grid_optimum(quantum_set, kappa / scatter_factor)

# Space charge in an undoped film; check its bending law by integration.
sol = solve_ivp(lambda s, y: [y[1], np.exp(y[0])], (0, 2), [0, 0],
                rtol=1e-9, atol=1e-11)
assert abs(sol.y[0, -1] + 2*np.log(np.cos(np.sqrt(2)))) < 1e-5
density = Nc * np.exp(-b_opt)
density_limit = 2*np.pi**2 * permittivity*kT / (e*film_length**2)
undoped_min = kT * np.log(Nc / density_limit)
j = np.arange(1, 200001)
image_sum = np.sum((-1.0)**(j+1) / j)
image_lowering = e * image_sum / (4*np.pi*permittivity*film_length)

_, bias = best_efficiency(b_opt, K, dT=1.0)
current, cooling = fluxes(phi_opt, bias, 1.0, K)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Thermal energy kT", kT*1e3, "meV")
show("Film thickness", film_length*1e9, "nm")
show("Mass long", m_long, "m0")
show("Mass transverse", m_trans, "m0")
show("Interface conductance, each", interface_conductance/1e6, "MW/(m2 K)")
show("Film thermal conductivity", film_conductivity, "W/(m K)")
show("Richardson constant", A/1e4, "A/(cm2 K2)")
show("Phonon conductance K", K/1e6, "MW/(m2 K)")
show("Leak parameter kappa", kappa)
show("Optimum b, Lambert law", b_opt)
show("Optimum b, direct search at dT=0.1 K", b_direct)
show("Optimum barrier", phi_opt*1e3, "meV")
show("Energy per electron", (phi_opt+2*kT)*1e3, "meV")
show("Emission conductance G", J_emit/kT/1e4, "S/cm2")
show("Thermopower magnitude", kev*(b_opt+2)*1e6, "uV/K")
show("Electronic heat conductance", K_e/1e6, "MW/(m2 K)")
show("Phonon/electronic leak", K/K_e)
show("ZT at optimum", ZT_opt)
show("Carnot fraction at optimum", carnot_fraction(ZT_opt))
show("ZT at half optimum barrier", ZT_boltzmann(b_opt/2, kappa))
show("ZT at twice optimum barrier", ZT_boltzmann(2*b_opt, kappa))
show("Low silicide barrier, rough", silicide_barrier, "eV")
show("ZT at silicide barrier", ZT_boltzmann(silicide_barrier/kT, kappa))
show("Best bias for dT=1 K", bias*1e3, "mV")
show("Current density for dT=1 K", current/1e4, "A/cm2")
show("Net cooling for dT=1 K", cooling/1e4, "W/cm2")
show("Phonon backflow for dT=1 K", K/1e4, "W/cm2")
for factor in (0.1, 10):
    show(f"Boltzmann optimum barrier at {factor:g} K_phonon",
         optimum(factor*kappa)*kT*1e3, "meV")
show("Fermi-Dirac optimum barrier", b_fd*kT*1e3, "meV", 3)
show("Fermi-Dirac ZT", ZT_fd, digits=3)
show("Fermi-Dirac zero-barrier K", kappa_zero*kev*J0/1e6, "MW/(m2 K)")
show("Fermi-Dirac strong-leak optimum b", b_strong, digits=2)
show("Metal velocity, rough", metal_velocity, "m/s")
show("Abrupt/classical conductance", G_ratio, digits=3)
show("Abrupt-interface tunnelling/classical conductance", tunnel_ratio, digits=3)
show("Abrupt-interface optimum barrier", b_quantum*kT*1e3, "meV", 3)
show("Abrupt-interface ZT", ZT_quantum, digits=3)
show("Mobility, rough", mobility*1e4, "cm2/Vs")
show("Scattering conductance factor", scatter_factor, digits=3)
show("Fermi-Dirac + scattering optimum", b_scatter*kT*1e3, "meV", 3)
show("Fermi-Dirac + scattering ZT", ZT_scatter, digits=3)
show("Abrupt + scattering optimum, factors multiplied", b_all*kT*1e3, "meV", 3)
show("Abrupt + scattering ZT, factors multiplied", ZT_all, digits=3)
show("Flat-band doping, Boltzmann", density/1e6, "cm^-3", 3)
show("Undoped-film minimum barrier, Boltzmann statistics", undoped_min*1e3, "meV", 3)
show("Image lowering at mid-film", image_lowering*1e3, "meV", 3)
print("all assertions hold")
```

Printed output:

```
Temperature: 300 K
Thermal energy kT: 25.85 meV
Film thickness: 10 nm
Mass long: 0.92 m0
Mass transverse: 0.19 m0
Interface conductance, each: 20 MW/(m2 K)
Film thermal conductivity: 10 W/(m K)
Richardson constant: 246.6 A/(cm2 K2)
Phonon conductance K: 9.901 MW/(m2 K)
Leak parameter kappa: 0.5176
Optimum b, Lambert law: 1.585
Optimum b, direct search at dT=0.1 K: 1.584
Optimum barrier: 40.96 meV
Energy per electron: 92.67 meV
Emission conductance G: 1.761e+08 S/cm2
Thermopower magnitude: 308.9 uV/K
Electronic heat conductance: 7.844 MW/(m2 K)
Phonon/electronic leak: 1.262
ZT at optimum: 2.84
Carnot fraction at optimum: 0.3242
ZT at half optimum barrier: 2.481
ZT at twice optimum barrier: 1.867
Low silicide barrier, rough: 0.3 eV
ZT at silicide barrier: 0.003263
Best bias for dT=1 K: 0.632 mV
Current density for dT=1 K: 5.63e+04 A/cm2
Net cooling for dT=1 K: 3452 W/cm2
Phonon backflow for dT=1 K: 990.1 W/cm2
Boltzmann optimum barrier at 0.1 K_phonon: 82.42 meV
Boltzmann optimum barrier at 10 K_phonon: 12.38 meV
Fermi-Dirac optimum barrier: 38.8 meV
Fermi-Dirac ZT: 2.81
Fermi-Dirac zero-barrier K: 155.7 MW/(m2 K)
Fermi-Dirac strong-leak optimum b: -0.65
Metal velocity, rough: 1.8e+06 m/s
Abrupt/classical conductance: 0.195
Abrupt-interface tunnelling/classical conductance: 0.00126
Abrupt-interface optimum barrier: 7.76 meV
Abrupt-interface ZT: 1.3
Mobility, rough: 150 cm2/Vs
Scattering conductance factor: 0.434
Fermi-Dirac + scattering optimum: 25.9 meV
Fermi-Dirac + scattering ZT: 1.7
Abrupt + scattering optimum, factors multiplied: -6.46 meV
Abrupt + scattering ZT, factors multiplied: 0.737
Flat-band doping, Boltzmann: 5.63e+18 cm^-3
Undoped-film minimum barrier, Boltzmann statistics: 54.8 meV
Image lowering at mid-film: 8.53 meV
all assertions hold
```
